# Mean Thickness and Growth Overshoot of Randomly Seeded Atomic-Layer-Deposition Islands: a numerical check

```python
# Result under test: randomly placed point seeds (areal density N), all present
# at the start, grow as overlapping hemispheres of radius r = g*n (g: steady
# growth per cycle, n: cycles). With x = r*sqrt(pi*N) and Dawson's function F:
#   mean thickness = r - F(x)/sqrt(pi*N),   growth per cycle / g = 2*x*F(x),
# whose only maximum is about 1.285 (an overshoot of about 28 percent).
# Reduced lengths below are lengths multiplied by sqrt(pi*N), so N = 1/pi.
import numpy as np
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.spatial import cKDTree
from scipy.special import dawsn

rng = np.random.default_rng(12345)


def thickness_formula(x):
    return x - dawsn(x)


def growth_formula(x):
    return 2 * x * dawsn(x)


def thickness_quadrature(x):
    """Integral over height of the probability that the film is higher."""
    return quad(lambda z: -np.expm1(z * z - x * x), 0, x,
                epsabs=1e-13, epsrel=1e-12, limit=200)[0]


def growth_difference(x, step=1e-3):
    return (thickness_quadrature(x + step)
            - thickness_quadrature(x - step)) / (2 * step)


# ---- Dawson formulas against quadrature and finite differences
for x in (0.2, 0.7, 1.5, 3.0, 6.0):
    assert abs(thickness_quadrature(x) - thickness_formula(x)) < 1e-9
    assert abs(growth_difference(x) - growth_formula(x)) < 1e-5

# ---- Position and height of the maximum
x_peak = brentq(lambda x: dawsn(x) + x * (1 - 2 * x * dawsn(x)), 1.0, 2.5)
peak = growth_formula(x_peak)
scan = np.arange(0.05, 8.0, 0.01)
scan_growth = np.array([growth_difference(x) for x in scan])
assert abs(scan[np.argmax(scan_growth)] - x_peak) < 0.011
assert abs(scan_growth.max() - peak) < 1e-4
assert abs(scan_growth.max() - (1 + 1 / (2 * x_peak**2 - 1))) < 1e-4
turns = np.sum(np.diff(np.sign(np.diff(scan_growth))) != 0)
assert turns == 1  # a single stationary point in the scanned range

# ---- Early and late limits, and the largest thickness deficit
assert abs(growth_difference(0.05) / (2 * 0.05**2) - 1) < 0.01
assert abs((growth_difference(10.0) - 1) * 2 * 10.0**2 - 1) < 0.02
assert abs((10.0 - thickness_quadrature(10.0)) * 2 * 10.0 - 1) < 0.01
x_steady = brentq(lambda x: growth_formula(x) - 1, 0.5, 1.4)
deficits = np.array([x - thickness_quadrature(x) for x in scan])
assert abs(scan[np.argmax(deficits)] - x_steady) < 0.011

# ---- Direct simulation with random seeds in a periodic box
seed_count = 100000
box = np.sqrt(np.pi * seed_count)
seeds = rng.random((seed_count, 2)) * box
tree = cKDTree(seeds, boxsize=box)
points = rng.random((400000, 2)) * box
distance = tree.query(points)[0]


def simulated_thickness(radius):
    return np.mean(np.sqrt(np.maximum(radius**2 - distance**2, 0)))


for x in (0.6, x_peak, 2.5):
    assert abs(simulated_thickness(x) - thickness_formula(x)) < 0.01
    assert abs(np.mean(distance < x) - (1 - np.exp(-x * x))) < 0.01
simulated_peak = (simulated_thickness(x_peak + 0.05)
                  - simulated_thickness(x_peak - 0.05)) / 0.1
assert abs(simulated_peak - peak) < 0.02


# ---- Exposed metal area: sample hemispheres, keep points outside all others
def simulated_area(radius, samples=300000):
    owner = rng.integers(seed_count, size=samples)
    cosine = rng.random(samples)  # uniform on a hemisphere
    angle = 2 * np.pi * rng.random(samples)
    offset = radius * np.sqrt(1 - cosine**2)
    places = seeds[owner] + offset[:, None] * np.column_stack(
        (np.cos(angle), np.sin(angle)))
    nearest = tree.query(places)[0]
    exposed = np.mean(nearest >= offset - 1e-9)
    return 2 * radius**2 * exposed


area_at_peak = simulated_area(x_peak)
assert abs(area_at_peak - peak) < 0.02
assert abs(simulated_area(0.7) - growth_formula(0.7)) < 0.02

# ---- Moving the surface along its normal: dilate the film by a ball
old_radius, advance = 1.0, 0.3
spots = points[:400]
rho, phi = np.meshgrid(np.linspace(0, advance, 41),
                       np.linspace(0, 2 * np.pi, 72, endpoint=False))
rho, phi = rho.ravel(), phi.ravel()
shifts = np.column_stack((rho * np.cos(phi), rho * np.sin(phi)))
near = tree.query((spots[:, None, :] + shifts).reshape(-1, 2))[0]
near = near.reshape(len(spots), -1)
lifted = (np.sqrt(np.maximum(old_radius**2 - near**2, 0))
          + np.sqrt(np.maximum(advance**2 - rho**2, 0)))
dilated = np.where(near <= old_radius, lifted, 0).max(axis=1)
expected = np.sqrt(np.maximum(
    (old_radius + advance)**2 - distance[:400]**2, 0))
assert np.all(dilated <= expected + 1e-6)
assert np.mean(expected - dilated) < 0.005  # finite search grid


# ---- Seeding spread evenly over a growth length "spread"
def thickness_spread(s, spread):
    z = np.linspace(0, s, 2001)
    low = np.maximum(z, s - spread)
    mean_seeds = ((s**3 - low**3) / 3 - z**2 * (s - low)) / spread
    return trapezoid(-np.expm1(-mean_seeds), z)


births = rng.random(seed_count)  # spread = 1
gap, neighbour = tree.query(seeds, k=25)
on_metal = np.any(births[neighbour] < births[:, None] - gap, axis=1)
assert on_metal.any()
gap, neighbour = tree.query(points[:100000], k=25)


def height_spread(birth):
    reach = np.maximum(2.0 - birth[neighbour], 0)
    return np.sqrt(np.maximum(reach**2 - gap**2, 0).max(axis=1))


all_attempts = height_spread(births)
only_bare = height_spread(np.where(on_metal, np.inf, births))
assert np.max(np.abs(all_attempts - only_bare)) < 1e-6
assert abs(all_attempts.mean() - thickness_spread(2.0, 1.0)) < 0.015


def peak_spread(spread):
    s = np.arange(0.01, 6.0, 0.01)
    rate = np.gradient([thickness_spread(v, spread) for v in s], s)
    best = np.argmax(rate[1:-1]) + 1
    return s[best], rate[best]


assert abs(peak_spread(0.01)[1] - peak) < 0.002

# ---- Seeds on a square array with the same density
pitch = np.sqrt(np.pi)
axis = (np.arange(800) + 0.5) / 800 * pitch / 2
square_d2 = axis[:, None]**2 + axis[None, :]**2
radii = np.arange(0.5, 1.4, 0.02)
square_h = np.array([np.mean(np.sqrt(np.maximum(r * r - square_d2, 0)))
                     for r in radii])
square_peak = np.max((square_h[2:] - square_h[:-2]) / 0.04)
assert abs(square_peak - np.pi / 2) < 0.01

# ---- Worked example: rough regime of thermal platinum deposition on oxide
g = 0.05                 # nm per cycle
density_cm2 = 1e12       # seeds per cm2
density = density_cm2 * 1e-14   # seeds per nm2
kappa = np.sqrt(np.pi * density)  # 1/nm
x_five = brentq(lambda x: growth_formula(x) - 1.05, x_peak, 10)

# Relieved ligand crowding: radial step g*(1 + delta/r)^2, which holds only for
# an isolated island. Near the peak the ligand layers of neighbouring islands
# overlap, so this step counts too much room and overstates the overshoot.
delta, seed_radius = 0.3, 0.5   # nm
radius_list = [seed_radius]
for _ in range(600):
    r = radius_list[-1]
    radius_list.append(r + g * (1 + delta / r)**2)
crowd_h = thickness_formula(kappa * np.array(radius_list)) / kappa
crowd_rate = np.diff(crowd_h) / g
crowd_peak = crowd_rate.max()
crowd_formula = -minimize_scalar(
    lambda r: -growth_formula(kappa * r) * (1 + delta / r)**2,
    bounds=(3, 20), method="bounded").fun
assert abs(crowd_peak - crowd_formula) < 0.005

# Whole cycles in place of a continuous cycle number
whole = thickness_formula(kappa * g * np.arange(601)) / kappa
whole_peak = np.diff(whole).max() / g
assert abs(whole_peak - peak) < 1e-3

print(f"reduced radius at peak x = {x_peak:.5f} (dimensionless)")
print(f"Dawson function at peak = {dawsn(x_peak):.5f} (dimensionless)")
print(f"peak growth / steady growth = {peak:.5f} (ratio)")
print(f"overshoot = {100 * (peak - 1):.2f} percent")
print(f"simulated peak growth / steady = {simulated_peak:.3f} (ratio)")
print(f"simulated metal area / substrate area = {area_at_peak:.3f} (ratio)")
print(f"reduced radius where growth first is steady = {x_steady:.4f}")
print(f"steady growth per cycle g = {g:.3f} nm/cycle")
print(f"seed density N = {density_cm2:.1e} cm^-2 = {density:.3f} nm^-2")
print(f"sqrt(pi N) = {kappa:.5f} nm^-1")
print(f"island radius at peak = {x_peak / kappa:.3f} nm")
print(f"cycle number at peak = {x_peak / kappa / g:.1f} cycles")
print(f"coverage at peak = {100 * (1 - np.exp(-x_peak**2)):.2f} percent")
print(f"mean thickness at peak = {thickness_formula(x_peak)/kappa:.3f} nm")
print(f"peak growth per cycle = {g * peak:.5f} nm/cycle")
print(f"first steady-value crossing = {x_steady / kappa / g:.1f} cycles")
print(f"largest thickness deficit = {dawsn(x_steady) / kappa:.3f} nm")
print(f"growth back within 5 percent after {x_five / kappa / g:.1f} cycles")
print("cycles | radius nm | thickness nm | growth nm/cycle | coverage %")
for n in (50, 100, 170, 250, 400, 800):
    x = kappa * g * n
    print(f"{n:4d} | {g * n:.2f} | {thickness_formula(x) / kappa:.3f} | "
          f"{g * growth_formula(x):.5f} | {100 * (1 - np.exp(-x * x)):.2f}")
low_kappa = np.sqrt(np.pi * density / 10)
print(f"peak at tenfold lower density = {x_peak / low_kappa / g:.1f} cycles")
print("Neglected effects, same g and N:")
for cycles in (50, 100, 200):
    position, height = peak_spread(kappa * g * cycles)
    print(f"seeding over {cycles} cycles: overshoot "
          f"{100 * (height - 1):.1f} percent at {position/kappa/g:.0f} cycles")
print(f"square seed array: overshoot {100 * (square_peak - 1):.1f} percent")
print(f"ligand height delta = {delta:.2f} nm, seed radius = "
      f"{seed_radius:.2f} nm")
print(f"relieved crowding, ligand overlap ignored (overstated): overshoot {100 * (crowd_peak - 1):.1f} percent "
      f"at {np.argmax(crowd_rate) + 1} cycles")
print(f"finite seed radius alone: peak earlier by {seed_radius/g:.1f} cycles")
print(f"whole cycles: peak ratio lower by {peak - whole_peak:.1e}")
print("verified")
```

Running it gives:

```
reduced radius at peak x = 1.50198 (dimensionless)
Dawson function at peak = 0.42769 (dimensionless)
peak growth / steady growth = 1.28475 (ratio)
overshoot = 28.47 percent
simulated peak growth / steady = 1.284 (ratio)
simulated metal area / substrate area = 1.287 (ratio)
reduced radius where growth first is steady = 0.9241
steady growth per cycle g = 0.050 nm/cycle
seed density N = 1.0e+12 cm^-2 = 0.010 nm^-2
sqrt(pi N) = 0.17725 nm^-1
island radius at peak = 8.474 nm
cycle number at peak = 169.5 cycles
coverage at peak = 89.52 percent
mean thickness at peak = 6.061 nm
peak growth per cycle = 0.06424 nm/cycle
first steady-value crossing = 104.3 cycles
largest thickness deficit = 3.053 nm
growth back within 5 percent after 386.1 cycles
cycles | radius nm | thickness nm | growth nm/cycle | coverage %
  50 | 2.50 | 0.303 | 0.01726 | 17.83
 100 | 5.00 | 1.952 | 0.04788 | 54.41
 170 | 8.50 | 6.094 | 0.06424 | 89.67
 250 | 12.50 | 11.022 | 0.05804 | 99.26
 400 | 20.00 | 19.168 | 0.05230 | 100.00
 800 | 40.00 | 39.598 | 0.05051 | 100.00
peak at tenfold lower density = 535.9 cycles
Neglected effects, same g and N:
seeding over 50 cycles: overshoot 29.3 percent at 194 cycles
seeding over 100 cycles: overshoot 30.7 percent at 218 cycles
seeding over 200 cycles: overshoot 32.7 percent at 263 cycles
square seed array: overshoot 56.8 percent
ligand height delta = 0.30 nm, seed radius = 0.50 nm
relieved crowding, ligand overlap ignored (overstated): overshoot 37.9 percent at 127 cycles
finite seed radius alone: peak earlier by 10.0 cycles
whole cycles: peak ratio lower by 3.7e-06
verified
```
